The 5/16 screening constant and the assumption of a fixed orbital shape

1. Premises and units

Two electrons move around a fixed point nucleus of charge Z. The Hamiltonian is nonrelativistic, with Coulomb forces. The state sought is the singlet ground state, whose spatial function is symmetric.

Energies are in hartree (Eh). Lengths are in units of a₀/Z, where a₀ is the Bohr radius. With λ = 1/Z,

H = Z² [h(1) + h(2) + λ/r₁₂],   h = −½∇² − 1/r.   (1)

The ground state of h is φ₀ = e^(−r)/√π, with eigenvalue −½. A prime means d/dr. Radial integrals without limits run from 0 to ∞. Averages over φ₀² are written

⟨g⟩ = ∫ w g dr,   w = 4r² e^(−2r),

so that ⟨1⟩ = 1, ⟨1/r⟩ = 1 and ⟨r⟩ = 3/2.

The screening result rests on two assumptions about the trial function.

(A) It is a product φ(r₁)φ(r₂) of one real, spherical, normalised orbital.

(B) The orbital is a single exponential. Its scale may vary, its shape may not.

We drop (B) and keep (A). Orbitals and energies are taken to have expansions in λ about the hydrogenic limit, and the corrections derived below are coefficients of these expansions.

Under (A) the expectation value of H is

E[φ]/Z² = 2⟨φ|h|φ⟩ + λ C[φ²],   (2)

C[ρ] = ∬ ρ(r₁) ρ(r₂)/r₁₂ d³r₁ d³r₂.

By the variational principle, E[φ] is an upper bound on the ground-state energy.

2. The result, and where (B) enters

By the shell theorem, the cloud φ₀² repels the other electron with the potential

V(r) = (1/r) ∫₀^r w(x) dx + ∫_r^∞ w(x)/x dx = [1 − (1 + r)e^(−2r)]/r.

Its average is

C[φ₀²] = ⟨V⟩ = ∫ [4r e^(−2r) − 4(r + r²)e^(−4r)] dr = 1 − 1/4 − 1/8 = 5/8.

The repulsion energy is therefore 5Z/8, and the two-term sum

E[φ₀] = −Z² + 5Z/8   (3)

is an upper bound.

Under (B), φ = s^(3/2) φ₀(sr) with s > 0. The kinetic energy scales as s² and both Coulomb energies scale as s:

E/Z² = s² − 2s + 5λs/8.

For Z > 5/16 the minimum lies at s = 1 − 5λ/16. It gives the lower, and so better, upper bound

E_B = −(Z − 5/16)² = −Z² + 5Z/8 − 25/256.   (4)

Assumption (B) enters at this minimisation. It makes the logarithmic slope −φ′/φ equal to the same number s at every radius, so one screening constant must serve both at the nucleus and far outside the cloud.

3. The energy for an arbitrary shape

Replace (B) by

φ = φ₀(1 + λf)/√(1 + λ²⟨f²⟩),   ⟨f⟩ = 0.   (5)

Here f(r) is real, smooth and grows at most as a power of r. The condition ⟨f⟩ = 0 makes φ normalised.

One-electron part. Since w′/w = 2/r − 2, any such function g obeys

(h + ½)(φ₀g) = −φ₀ (w g′)′/(2w).   (6)

Multiplying by φ₀g and integrating by parts gives ⟨φ₀g|h + ½|φ₀g⟩ = ½⟨g′²⟩. With g = 1 + λf,

2⟨φ|h|φ⟩ = −1 + λ²⟨f′²⟩/(1 + λ²⟨f²⟩) = −1 + λ²⟨f′²⟩ + O(λ⁴).

Repulsion. Write φ² = φ₀² + δρ, with

δρ = φ₀² [2λf + λ²(f² − ⟨f²⟩)] + O(λ³).

C is quadratic in the density, so C[φ²] = 5/8 + 2∫ V δρ d³r + C[δρ]. Define v = V − 5/8, which has ⟨v⟩ = 0. Then

C[φ²] = 5/8 + 4λ⟨vf⟩ + λ² (2⟨vf²⟩ + 4C[φ₀²f]) + O(λ³).

Insert both parts in (2):

E = −Z² + 5Z/8 + J[f] + K[f]/Z + O(1/Z²),   (7)

J[f] = ⟨f′²⟩ + 4⟨vf⟩,

K[f] = 2⟨vf²⟩ + 4C[φ₀²f].

The term 5Z/8 does not depend on f. This is why rescaling reproduces the first-order energy, and why dropping (B) leaves it unchanged. The first correction lies in the Z-independent term J.

4. Local screening

Define G(r) = ∫₀^r w v dx. Integration of the polynomials times exponentials gives

G = [P e^(−2r) + Q e^(−4r)]/8,

P = 10r² − 6r − 3,   Q = 8r² + 12r + 3.

G vanishes at r = 0 and decays exponentially at large r. Integration by parts therefore leaves no boundary term:

4⟨vf⟩ = 4∫ G′f dr = −4∫ G f′ dr = −2⟨σf′⟩,   (8)

where

σ(r) = 2G/w = [P + Q e^(−2r)]/(16r²).   (9)

Completing the square in J gives

J[f] = ⟨(f′ − σ)²⟩ − ⟨σ²⟩.   (10)

By (5), −φ′/φ = 1 − λf′ + O(λ²). With distances measured in a₀, this slope is Z − f′ to the same order. So f′ acts as a local screening constant, the amount by which this slope falls below Z at radius r. Minimising (10) is a least-squares fit of f′ to σ with weight w.

With (B). Put s = 1 − λa and expand s^(3/2) φ₀(sr) to first order in λ. This gives f = a(r − 3/2), so f′ is the constant a. The best constant in (10) is the mean of σ. Using ⟨rV⟩ = 25/32,

a = ⟨σ⟩ = 2∫ G dr = −2⟨rv⟩ = −2(25/32 − 15/16) = 5/16.

The minimum is J = −⟨σ⟩² = −25/256, in agreement with (4). The screening constant 5/16 is thus the average of the local screening σ.

Without (B). The square in (10) can be made to vanish. The minimiser f₁ has f₁′ = σ, and J[f₁] = −⟨σ²⟩.

The first correction is the difference of the two minima:

Δ = −(⟨σ²⟩ − ⟨σ⟩²).   (11)

It is minus the variance of the local screening, in hartree.

Expansion of (9) gives σ = r/4 + O(r²) near the nucleus and σ → 5/8 at large r. Some values:

r = 0:   σ = 0
r = 1/2:   σ = 0.137
r = 1:   σ = 0.257
r = 2:   σ = 0.408
r = 4:   σ = 0.520
r → ∞:   σ = 0.625

Since σ is not constant, Δ is strictly negative. Since σ(0) = 0, the relaxed orbital has slope Z at the nucleus and meets Kato's cusp condition. The orbital of (B) has slope Z − 5/16 there.

5. The correction in closed form

From (9),

64⟨σ²⟩ = ∫ [P² e^(−2r) + 2PQ e^(−4r) + Q² e^(−6r)] dr/r²,

with

P² = 100r⁴ − 120r³ − 24r² + 36r + 9,

2PQ = 160r⁴ + 144r³ − 132r² − 108r − 18,

Q² = 64r⁴ + 192r³ + 192r² + 72r + 9.

The terms in r⁴, r³ and r² follow from ∫ rⁿ e^(−kr) dr = n!/k^(n+1). The three polynomials contribute, in order,

−17 − 19 + 1024/27 = 52/27.

The remaining terms diverge separately at r = 0 and must be kept together. The constant terms combine into u/r², with

u = 9[e^(−2r) − 2e^(−4r) + e^(−6r)].

As u = O(r²) at the origin, integration by parts gives ∫ u/r² dr = ∫ u′/r dr. Adding the terms linear in r leaves

18 ∫ [e^(−2r) − 2e^(−4r) + e^(−6r)] dr/r = 18[ln 2 − ln(3/2)] = 18 ln(4/3).

This step uses Frullani's integral, ∫ [e^(−kr) − e^(−mr)] dr/r = ln(m/k) for k, m > 0. Hence

⟨σ²⟩ = 13/432 + (9/32) ln(4/3) = 0.111003,   (12)

Δ = 25/256 − 13/432 − (9/32) ln(4/3) = -0.013347.   (13)

Dropping (B) moves the Z-independent term of the energy from -0.097656 Eh to -0.111003 Eh. The standard deviation of σ about its mean 5/16 is √(−Δ) = 0.116.

6. Which part of the second-order energy this is

Write the ground-state eigenvalue of (1) as −Z² + 5Z/8 + E₂ + O(1/Z). Define W by

1/r₁₂ = 5/8 + v(r₁) + v(r₂) + W.

Averaging 1/r₁₂ over one electron in φ₀ gives V at the position of the other. So W averages to zero over either electron.

The v terms therefore couple φ₀φ₀ to unperturbed states in which one electron stays in φ₀. W couples it to states in which both electrons leave φ₀. The Rayleigh–Schrödinger sum for E₂, continuum included, splits into these two parts with no cross term.

For the first part, f₁′ = σ implies (w f₁′)′ = 2wv. Equation (6) then reads

(h + ½)(φ₀f₁) = −vφ₀.

So φ₀f₁ is the first-order wave function for the perturbation v. The two electrons together contribute 2⟨vf₁⟩, which equals −⟨σ²⟩ by (8).

The second part is strictly negative, because W is not zero and all intermediate states lie above the unperturbed ground level. Thus

E₂ < −⟨σ²⟩ < −25/256.

Rescaling recovers 88.0 % of the one-electron part of E₂, and Δ supplies the rest of that part. The part due to W is out of reach of any orbital under (A).

7. The relaxed orbital and the next term

Let S = ∫_r^∞ w dx = (1 + 2r + 2r²)e^(−2r), and let U = ∫_r^∞ Sσ dx. With the exponential integral Ei(−x) = −∫ₓ^∞ e^(−t) dt/t, termwise integration gives

16U = (10r² + 14r + 3 − 3/r)e^(−2r) + (4r² + 12r + 25/2 + 3/r)e^(−4r) + 6[Ei(−2r) − Ei(−4r)].

For small x, Ei(−x) = γ + ln x + O(x), where γ is Euler's constant. Integration by parts turns ⟨f₁⟩ = 0 into f₁(0) + U(0) = 0, so

f₁(0) = (3/8) ln 2 − 19/32.   (14)

Integrating (9) from this starting value gives

f₁ = 5r/8 − e^(−2r)/4 + 3[1 − e^(−2r)]/(16r) + (3/8)[Ei(−2r) − ln r − γ] − 23/32.   (15)

This function also fixes the 1/Z term of the energy. A further change f₁ → f₁ + λg raises J by λ²⟨g′²⟩, according to (10), and changes K/Z by O(λ²). The minimum over orbitals is therefore

E_A = −(Z − 5/16)² + Δ + K[f₁]/Z + O(1/Z²).   (16)

To evaluate K, let q(r) = ∫₀^r w f₁ dx be the charge of the density φ₀²f₁ inside radius r. Integration by parts gives q = −Sf₁ − U. The shell theorem gives

C[φ₀²f₁] = 2∫ q q′/r dr = ∫ q²/r² dr.

Numerical quadrature of the two radial integrals yields

K[f₁] = 2⟨vf₁²⟩ + 4∫ q²/r² dr = −0.00106.

8. Size in Be²⁺

Set Z = 4. The successive energies are:

No repulsion, −Z²:   -16.00000 Eh
First order, (3):   -13.50000 Eh
Best scale, (4):   -13.59766 Eh
Free shape, (16) through Δ:   -13.61100 Eh
Free shape, (16) through K/Z:   -13.61127 Eh

The second and third entries are expectation values of H and hence upper bounds. The last two are truncations of the expansion (16).

Total energy. The first correction lowers the energy by 0.0133 Eh, or 0.363 eV. This is 0.098 % of |E_B|, and 13.7 % of the 2.66 eV gained by rescaling. The next term, K[f₁]/Z, has magnitude 7.2 meV, which is 2.0 % of |Δ|.

Ionisation energy. Under the same premises the one-electron ion Be³⁺ has energy −Z²/2. Removing one electron from Be²⁺ therefore costs −Z²/2 − E. This is 152.32 eV with (B), and 152.68 eV once Δ is included, a rise of 0.24 %.

Density at the nucleus. From (5), the density of the two electrons at r = 0, in units of a₀⁻³, is

n(0) = (2Z³/π)[1 + 2f(0)/Z + O(1/Z²)].

With (B), f(0) = −(3/2)(5/16), so 2f(0) = −15/16. Without (B), equation (14) gives 2f₁(0) = (3/4) ln 2 − 19/16. The first correction is

δn(0) = (2Z³/π)(3 ln 2 − 1)/(4Z).   (17)

For Be²⁺, with the bracket kept to first order in 1/Z, n(0) rises from 31.2 a₀⁻³ to 33.9 a₀⁻³, that is, by 8.8 %.

The two relative corrections differ in order. The energy is stationary at the best orbital, so an error of order 1/Z in the shape changes it by a fraction of order 1/Z². The density at the nucleus is linear in that error and changes by a fraction of order 1/Z.